\section*{Voltage drop in a depleted polysilicon gate}

\section{Question}

An n-type polysilicon gate lies on a silicon-dioxide film above the channel of a transistor. The gate is biased positive, so that the channel is inverted and the oxide field points from the gate to the channel. The gate contains $10^{20}$ active donors per cubic centimetre, all ionised and spread uniformly. The oxide is 2.00 nm thick, its field is 5.00 MV/cm, and the temperature is 300 K. The relative permittivities are $\kappa_{\rm ox}=3.9$ for the oxide and $\kappa_s=11.7$ for silicon. There is no sheet charge at the gate/oxide interface.

Use Hartree atomic units in the algebra ($e=\hbar=m_e=4\pi\varepsilon_0=1$) and practical units for the numbers. Let $x$ run from the interface at $x=0$ into the gate, let $V(x)$ be the electrostatic potential, and define the drop as $U=V(\text{bulk})-V(0)$.

\begin{enumerate}
\item[(a)] Suppose that electrons are wholly absent from a layer $0<x<w$ and that the gate is neutral beyond it. Find the field in the silicon at the interface, the areal charge of the layer, and $w$.
\item[(b)] Derive the drop $U_{\rm dep}$ across this layer and evaluate it.
\item[(c)] Now let the electrons spread as a Fermi--Dirac gas that responds to the local potential. Find the relation that replaces the result of (b), solve it for the given gate, and discuss strong and weak fields.
\item[(d)] Treat the oxide as an impenetrable wall for the electron waves. Show what changes in the relation of (c), and interpret these results of a self-consistent calculation: $U=0.0861$ V at the given field and $U=-0.1302$ V at zero field.
\item[(e)] Judge how far the value of (b) can be trusted for a real gate.
\end{enumerate}

\section{Model answers}

\subsection*{(a) Field, charge and width}

Let $F_{\rm ox}$ and $F_s$ be the magnitudes of the field in the oxide and in the silicon at the interface. Without sheet charge the normal displacement is continuous:
\begin{equation}
\kappa_s F_s=\kappa_{\rm ox}F_{\rm ox}.
\end{equation}
Hence $F_s=(3.9/11.7)\times5.00=1.67$ MV/cm.

The field points towards negative $x$. Since the field component is $-V'$, we have $V'(0)=+F_s$: the potential rises into the gate and $U$ is positive. Electrons have energy $-V$, so they are pushed away from the interface and leave positive donors behind.

Apply Gauss's law to a box that encloses the layer. No flux leaves through the neutral side, and the flux on the oxide side must equal $4\pi$ times the enclosed charge. With donor density $N$, this charge is $Nw$ per unit area, so
\begin{equation}
\kappa_{\rm ox}F_{\rm ox}=4\pi Nw,
\qquad
w=\frac{\kappa_{\rm ox}F_{\rm ox}}{4\pi N}.
\label{width}
\end{equation}
In practical units the areal charge is $\varepsilon_0\kappa_{\rm ox}F_{\rm ox}=1.727\ \mu$C/cm$^2$. Division by the donor charge density gives
\begin{equation}
w=\frac{1.727\times10^{-6}\ \text{C/cm}^2}
{(1.602\times10^{-19}\ \text{C})(10^{20}\ \text{cm}^{-3})}
=1.08\ \text{nm}.
\end{equation}

\subsection*{(b) Drop across the empty layer}

The charge density in the layer is $+N$, so Poisson's equation reads
\begin{equation}
V''=-\frac{4\pi N}{\kappa_s},\qquad V'(0)=F_s,\qquad V'(w)=0.
\end{equation}
One integration gives $V'(x)=F_s-4\pi Nx/\kappa_s$. By (\ref{width}) and displacement continuity, $4\pi N/\kappa_s=F_s/w$, so $V'(x)=F_s(1-x/w)$. The field falls linearly to zero, and the drop is the area of a triangle:
\begin{equation}
U_{\rm dep}=\int_0^w F_s\left(1-\frac{x}{w}\right)dx=\frac{F_sw}{2}.
\end{equation}
Inserting $F_s=\kappa_{\rm ox}F_{\rm ox}/\kappa_s$ and $w$ from (\ref{width}),
\begin{equation}
U_{\rm dep}=\frac12\,\frac{\kappa_{\rm ox}F_{\rm ox}}{\kappa_s}\,
\frac{\kappa_{\rm ox}F_{\rm ox}}{4\pi N}
=\frac{(\kappa_{\rm ox}F_{\rm ox})^2}{8\pi\kappa_sN}.
\label{dep}
\end{equation}
The square has a plain origin: a larger field both widens the layer and raises the mean field in it.

Since 1.667 MV/cm is 0.1667 V/nm,
\begin{equation}
U_{\rm dep}=\tfrac12(0.1667\ \text{V/nm})(1.078\ \text{nm})=0.090\ \text{V},
\end{equation}
or $3.30\times10^{-3}$ hartree$/e$. The oxide itself drops 1.00 V, so the gate adds about 9\% of the oxide drop.

Equation (\ref{dep}) does not notice the sign of $F_{\rm ox}$, but its derivation does. With the field reversed, electrons are drawn towards the interface and the field produces no depletion layer.

\subsection*{(c) Electrons restored}

The drop in (b) is only 3.5 times the thermal voltage, 0.0259 V, so a sharp edge to the electron gas is doubtful. Let $n(x)$ be the electron density. Poisson's equation is now
\begin{equation}
V''=-\frac{4\pi}{\kappa_s}(N-n)
\quad\Longrightarrow\quad
n=N+\frac{\kappa_s}{4\pi}V''.
\end{equation}
Multiply by $V'$ and use $V'V''=\frac12(V'^2)'$. Integrating from the interface, where $V'=F_s$, to the bulk, where $V'=0$, gives
\begin{equation}
\int_0^{\rm bulk}nV'\,dx=NU-\frac{\kappa_sF_s^2}{8\pi}.
\label{force}
\end{equation}
The left side is the electric force per unit area on the electrons, directed into the gate. The last term equals $NU_{\rm dep}$, because $\kappa_sF_s^2=(\kappa_{\rm ox}F_{\rm ox})^2/\kappa_s$.

The force must be balanced by pressure. Set $V=0$ in the bulk and let $\mu$ be the Fermi level measured from the bulk band edge. Silicon has six conduction valleys; take rough masses $m_l=0.92$ and $m_t=0.19$, with $m_d=(m_lm_t^2)^{1/3}$. Rescaling the momentum axes makes each valley spherical with mass $m_d$. With two spins,
\begin{equation}
n=12\int\frac{4\pi k^2dk}{(2\pi)^3}\,f
=N_c\mathcal F_{1/2}(\eta),\qquad
N_c=12\left(\frac{m_dkT}{2\pi}\right)^{3/2},
\end{equation}
where $f$ is the Fermi function, $kT$ is the thermal energy, $\eta=(\mu+V)/kT$, and the substitution $k^2=2m_dkT\,\epsilon$ was made in the integral. The functions are
\begin{equation}
\mathcal F_j(\eta)=\frac1{\Gamma(j+1)}\int_0^\infty
\frac{\epsilon^j\,d\epsilon}{1+e^{\epsilon-\eta}}.
\end{equation}
The pressure of a parabolic-band gas is two thirds of its kinetic energy density. That density is $\frac32N_ckT\mathcal F_{3/2}$, so $P=N_ckT\mathcal F_{3/2}(\eta)$. Integration by parts shows that $d\mathcal F_{3/2}/d\eta=\mathcal F_{1/2}$, and therefore
\begin{equation}
\frac{dP}{dx}=N_ckT\,\mathcal F_{1/2}(\eta)\,\frac{V'}{kT}=nV'.
\end{equation}
The integral in (\ref{force}) is thus $P_{\rm bulk}-P_{\rm surface}$, and
\begin{equation}
U=U_{\rm dep}+\frac{P_{\rm bulk}-P_{\rm surface}}{N}.
\label{pressure}
\end{equation}
Electron pressure in the bulk pushes electrons towards the interface, and extra band bending is needed to hold them back.

\textbf{Numbers.} Here $N_c=2.74\times10^{19}$ cm$^{-3}$, so $N/N_c=3.64$. The gas is degenerate: $\mu=0.0652$ eV and $P_{\rm bulk}/N=0.0415$ eV, against 0.0259 eV for a classical gas. Neglecting $P_{\rm surface}$ gives the first estimate $0.0898+0.0415=0.1313$ V. At that bending
\begin{equation}
\eta_{\rm surface}=\frac{0.0652-0.1313}{0.02585}=-2.56 .
\end{equation}
The surface gas is dilute, so $\mathcal F_{3/2}\simeq e^\eta$ and
\begin{equation}
\frac{P_{\rm surface}}N\simeq
\frac{(0.02585\ \text{eV})\,e^{-2.56}}{3.64}=0.0005\ \text{eV}.
\end{equation}
The root of (\ref{pressure}) is $U=0.131$ V. A direct numerical solution of the nonlinear Poisson equation gives the same 0.1307 V as the root computed without the dilute-gas approximation. The increase is 46\% of $U_{\rm dep}$. The last digit depends on the parabolic bands: a nonparabolicity of 0.5 eV$^{-1}$ lowers the drop to 0.129 V.

To test the role of pressure, the same equation was solved at 30 K with the masses multiplied by 100, at fixed field and donor density. The drop fell to 0.0924 V. The remaining excess of 0.0026 V is close to the thermal voltage at 30 K, as it should be: $N_c$ has grown by $(0.1\times100)^{3/2}=32$, the gas is nearly classical, and $P_{\rm bulk}/N\simeq kT$.

\textbf{Strong field.} When the surface is emptied, $P_{\rm surface}\to0$ and $U\to U_{\rm dep}+P_{\rm bulk}/N$. The correction tends to a constant while $U_{\rm dep}$ grows as $F_{\rm ox}^2$. Within this model, equation (\ref{dep}) is therefore accurate in the relative sense when $U_{\rm dep}\gg P_{\rm bulk}/N$. The given gate does not satisfy this well. Oxide breakdown limits how far the condition can be met: at 10 MV/cm, a rough breakdown field, $U_{\rm dep}=0.36$ V and the correction is still about 12\% of it.

\textbf{Weak field.} For small $U$, expand the surface pressure about the bulk, using $dP/d\mu=n$:
\begin{equation}
P_{\rm surface}=P_{\rm bulk}-NU+\frac12\frac{dn}{d\mu}U^2+\cdots .
\end{equation}
Substitute this in $NU-(P_{\rm bulk}-P_{\rm surface})=\kappa_sF_s^2/8\pi$. The linear terms cancel, leaving
\begin{equation}
\frac12\frac{dn}{d\mu}U^2=\frac{\kappa_sF_s^2}{8\pi}
\quad\Longrightarrow\quad
U=F_s\lambda,\qquad
\lambda=\left(\frac{\kappa_s}{4\pi\,dn/d\mu}\right)^{1/2}.
\end{equation}
The drop is linear in the field, not quadratic. The gate then screens with the fixed length $\lambda$, and the picture of an empty layer fails.

\subsection*{(d) Electron waves at a hard wall}

Let $\psi_i(x)$ be the normalised state of subband $i$, with mass $m_i$ normal to the wall, energy $E_i$ and areal occupation $n_i$. It obeys
\begin{equation}
-\frac{\psi_i''}{2m_i}-V\psi_i=E_i\psi_i,\qquad \psi_i(0)=0.
\end{equation}
Multiplying by $-2\psi_i'$ gives $(\psi_i'^2)'/2m_i=-(E_i+V)(\psi_i^2)'$. Now define the momentum flux
\begin{equation}
\Pi=\sum_in_i\left[\frac{\psi_i'^2}{2m_i}+(E_i+V)\psi_i^2\right].
\end{equation}
On differentiation the terms in $(\psi_i^2)'$ cancel, and what remains is
\begin{equation}
\Pi'=\sum_in_i\psi_i^2\,V'=nV'.
\end{equation}
So $\Pi$ takes the place of $P$. In a flat bulk region of length $L$ a wave $\sqrt{2/L}\,\sin kx$ contributes $k^2/(m_iL)$ per electron, which is mass times velocity squared per unit length. Summed over occupied states this is the gas pressure $P_{\rm bulk}$. At the wall $\psi_i=0$ and only the slope survives. Equation (\ref{force}) still holds, so
\begin{equation}
U=U_{\rm dep}+\frac{P_{\rm bulk}-P_{\rm wall}}N,\qquad
P_{\rm wall}=\sum_i\frac{n_i\,\psi_i'(0)^2}{2m_i}.
\label{wall}
\end{equation}

The quoted drops come from a 20 nm slab with (100) faces and equal outward fields on both, measured from the slab centre. Two valleys have the heavy mass normal to the wall and four have the light one. The grains of a polysilicon gate present other faces as well, and the numbers depend on the face: the same model gives $U=0.077$ V and $-0.160$ V for (110) faces, and $0.075$ V and $-0.166$ V for (111) faces, at the given field and at zero field. At the given field $P_{\rm wall}/N=0.0452$ eV, so (\ref{wall}) gives
\begin{equation}
U=0.0898+0.0415-0.0452=0.0861\ \text{V},
\end{equation}
in agreement with the drop read from the potential. At zero field the balance gives $-0.1300$ V against $-0.1302$ V from the potential.

A drop at zero field has no counterpart in (c), where $F_s=0$ gives $U=0$. Its cause is the boundary condition. The waves vanish at the wall, so donors there are bare; neutrality then requires an excess of electrons deeper in. Positive charge in front and negative charge behind form a dipole that raises $V$ at the wall, and $U$ is negative. In (\ref{wall}) with $U_{\rm dep}=0$, this means
\begin{equation}
\frac{P_{\rm wall}}N=0.0415+0.130=0.172\ \text{eV}.
\end{equation}
The applied field pulls electrons off the wall and lowers this pressure to 0.045 eV.

Two quantities must now be kept apart. The total drop, 0.086 V, lies close to $U_{\rm dep}$ because the wall and bulk pressures happen to be nearly equal at this field. Nothing in (\ref{wall}) requires that, so the agreement does not confirm the depletion picture. The change caused by the field is
\begin{equation}
0.0861-(-0.1302)=0.216\ \text{V},
\end{equation}
more than twice $U_{\rm dep}$. If the gate voltage is counted from the zero-field condition, the dipole is already contained in that reference and the change is the relevant quantity.

The hard wall is itself an idealisation. Electrons penetrate a real oxide barrier, which weakens the dipole. With a barrier of 3.1 eV and an oxide mass of 0.5 in place of the wall, the (100) slab gives about $-0.097$ V at zero field and $0.102$ V at the given field, so the change falls from 0.216 to about 0.20 V. A hard wall on a (110) or (111) face raises it instead to about 0.24 V.

\subsection*{(e) The real gate}

The parameters are roughly those of a classic transistor with a heavily doped polysilicon gate and a thin thermal oxide. One assumption open to doubt is that all donors near the oxide are active. By (\ref{dep}), if half are active at the same oxide field, the depletion drop doubles to 0.180 V. At fixed gate voltage the oxide field would fall instead, and the increase would be smaller.

\textbf{Discrete donors.} The mean donor spacing, $N^{-1/3}=2.15$ nm, is twice the depletion width. A uniform charge density can represent only an average over the gate area; the local potential must vary from place to place. Grain boundaries add further variation. Neither effect is included in the numbers above.

\textbf{Temperature.} At 400 K, with field, donor density and material parameters held fixed, the drop of part (c) rises from 0.131 to 0.137 V. Equation (\ref{dep}) contains no temperature, so this change comes from the pressure term.

\textbf{Exchange.} Electrons of like spin in the same valley avoid one another, which lowers the pressure. For spherical valleys at zero temperature, the density removed around an electron is $(N/12)[3j_1(y)/y]^2$, with $y=k_Fr$, $j_1$ the spherical Bessel function and $N=12k_F^3/(6\pi^2)$. Half its Coulomb energy with the electron is
\begin{equation}
\varepsilon_x=-\frac{2\pi}{\kappa_s}\frac{N}{12k_F^2}
\int_0^\infty\frac{9j_1^2(y)}y\,dy
=-\frac{3k_F}{4\pi\kappa_s},
\end{equation}
since the integral is $9/4$. As $\varepsilon_x\propto N^{1/3}$, the pressure per electron is $N\,d\varepsilon_x/dN=\varepsilon_x/3$, or $-0.008$ eV. Used in (\ref{pressure}), with the dilute surface neglected, this zero-temperature estimate lowers the drop by about 0.008 V. At 300 K the gas is only moderately degenerate, so the figure is no more than a guide: the shift is of the order of 0.01 V. Correlation and other changes of the bands by heavy doping are left out.

\textbf{Tunnelling.} Take a barrier $\phi=3.1$ eV, an oxide mass of 0.5 and thickness $t$. The semiclassical transmission is
\begin{equation}
\exp\left[-2\int_0^t\sqrt{2m_{\rm ox}(\phi-F_{\rm ox}x)}\,dx\right]
=7\times10^{-11}.
\end{equation}
An assumed attempt energy of 0.2 eV, divided by Planck's constant, gives $4.8\times10^{13}$ attempts per second. If the channel held the whole areal charge of part (a), the current would be roughly $6\times10^{-3}$ A/cm$^2$. This is only a rough guide: the exponent counts the barrier from the band edge, and counting it from a level 0.2 eV higher raises the transmission about 2.5 times. The electron waves also have evanescent tails in the oxide; their charge is neglected here, as it was at the hard wall of part (d). The oxide field is half of a rough breakdown field of 10 MV/cm.

The answer to (b), 0.09 V, is therefore the depletion-approximation value. It gives the order of magnitude and shows that the gate drop cannot be ignored beside 1 V in the oxide. It should not be used to settle hundredths of a volt: electron pressure alone adds 0.04 V. Replacing the classical surface of (c) by the hard (100) wall of (d) raises the field-induced change by a further 0.09 V (between 0.07 and 0.11 V for the barriers and faces considered in (d)), and halving the active donors at fixed oxide field doubles the depletion value. The numerical output lists the main values used here.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Active donor density: 1.0e+20 cm^-3
Oxide field: 5.00 MV/cm
Oxide thickness: 2.00 nm
Temperature: 300 K
Relative permittivity, oxide: 3.9
Relative permittivity, silicon: 11.7
Silicon masses, long. and trans.: 0.92, 0.19 m_e
Donor density in atomic units: 1.4818e-05 bohr^-3
Oxide field in atomic units: 9.7235e-04 hartree/(e bohr)
Field in gate at interface: 1.6667 MV/cm
Areal gate charge: 1.7266 uC/cm2
Depletion width: 1.0776 nm
DEPLETION DROP: 0.0898 V
Depletion drop in atomic units: 3.3002e-03 hartree/e
Drop from direct integration: 0.0898 V
Oxide drop: 1.000 V
Depletion drop / oxide drop: 8.98 %
Thermal voltage: 0.02585 V
Depletion drop / thermal voltage: 3.47
Effective density of states: 2.744e+19 cm^-3
Bulk Fermi level above band edge: 0.0652 eV
Bulk pressure per electron: 0.0415 eV
Semiclassical drop, first integral: 0.1307 V
Semiclassical drop, Poisson solver: 0.1307 V
Semiclassical drop at 400 K: 0.1367 V
Drop for cold heavy test gas: 0.0924 V
Quantum slab, total drop: 0.0861 V
Quantum slab, force balance: 0.0861 V
Quantum wall pressure / N: 0.0452 eV
Quantum slab, drop at zero field: -0.1302 V
Zero-field force balance: -0.1300 V
Quantum field-induced change: 0.2163 V
Exchange shift of drop, estimate: -0.0077 V
Depletion drop, half the donors active: 0.1796 V
Mean donor spacing: 2.154 nm
Tunnel barrier and oxide mass: 3.1 eV, 0.5 m_e
Tunnel attempt energy: 0.2 eV
Assumed transit speed: 1.0e+07 cm/s
WKB tunnelling probability: 7.39e-11
Tunnel current, rough: 6.2e-03 A/cm2
Fraction of channel charge in transit: 7.1e-11
Rough breakdown field: 10 MV/cm
Oxide field / breakdown field: 0.50
\end{verbatim}
